# Do only compressed epitaxial films ripple? Strain sign and surface instability

**Question**

I want to anneal the same Si₀.₅Ge₀.₅ film, 10 nm thick, on two substrates. On Si the film is compressed by about 2 %; on Ge it is stretched by about 2 %. I expect the compressed film to ripple, because it is squeezed sideways and can escape by bulging outwards. The stretched film should be pulled flat, like a drumhead. Is that right? If not, what sets the ripple wavelength and growth rate, and does the sign of the strain matter at all?

**Answer**

Not for that reason. In linear elasticity, with surface stress neglected and with surface energy and surface mobility independent of strain, equal tensile and compressive misfits give the same growth rate at every wavelength. The drumhead picture describes buckling, which is a different process. Real films can still differ between the two signs, through effects outside those assumptions, and for your pair these effects may not be small.

**Why the sign drops out**

Define the misfit as $\varepsilon=(a_{\rm substrate}-a_{\rm film})/a_{\rm film}$, positive in tension. The film is coherent: it has no misfit dislocations. Let $\mathbf u$ be the displacement from the state in which the film lattice has been stretched equally in all directions to match the substrate. The elastic strain is then

$$e_{ij}=\varepsilon\,\delta_{ij}+\tfrac12(\partial_i u_j+\partial_j u_i)$$

in the film, and the same without the first term in the substrate. For a given surface shape, $\mathbf u$ follows from force balance, zero traction on the free surface, continuity at the interface and no displacement far below. These conditions are linear and their only source is $\varepsilon$. Reversing $\varepsilon$ therefore reverses $\mathbf u$, $e_{ij}$ and the stress $\sigma_{ij}$. The energy density $w=\tfrac12\sigma_{ij}e_{ij}$ is a product of two reversed quantities, so it does not change.

Adding an atom of volume $\Omega$ to the surface adds strained material and changes the surface area. The elastic relaxation that follows costs nothing at first order, because the body is in equilibrium. The chemical potential is thus $\Omega(w+\gamma\kappa)$, with surface energy $\gamma$ and curvature $\kappa$, positive on a crest. Surface diffusion down its gradient gives, for ridges along $y$ and surface height $h(x,t)$,

$$\partial_t h=\partial_x\!\left[\frac{M}{\sqrt{1+h_x^2}}\,\partial_x(w+\gamma\kappa)\right],\qquad M=\frac{D n_s\Omega^2}{k_BT}.$$

Here $D$ is the mass-diffusion coefficient and $n_s$ the surface site density. Nothing on the right depends on the sign of $\varepsilon$, so two films that start with the same shape evolve identically. This argument needs neither small slopes nor isotropy. It does need the same elastic body in both cases.

**How a ripple gains energy**

Now take isotropic film and substrate with equal Young modulus $E$ and Poisson ratio $\nu$, no deposition, no facets and no wetting interaction. In the flat film $\sigma_{zz}=0$ and $\sigma_{xx}=\sigma_{yy}=\sigma_0$, so

$$\varepsilon=\frac{\sigma_0-\nu\sigma_0}{E}\quad\Rightarrow\quad \sigma_0=\frac{E\varepsilon}{1-\nu}.$$

The thick substrate is unstressed. Let $h=a\cos kx$ with $ka\ll1$. The surface normal is $(-h_x,1)$ to first order, so the flat-film stress would leave a traction $-\sigma_0h_x$ along $x$. A correction field must cancel it. At $z=0$ it needs

$$\sigma_{xz}=\sigma_0h_x=-\sigma_0ak\sin kx,\qquad \sigma_{zz}=0.$$

With equal moduli this is a problem for one uniform half-space, whatever the film thickness, as long as the troughs stay inside the film. Use the decaying stress function $\phi=(A+Bz)e^{kz}\cos kx$, with $\sigma_{xx}=\phi_{zz}$, $\sigma_{zz}=\phi_{xx}$ and $\sigma_{xz}=-\phi_{xz}$.

- At $z=0$, $\sigma_{zz}=-k^2A\cos kx$, so $A=0$.
- Then $\sigma_{xz}=kB(1+kz)e^{kz}\sin kx$, and its surface value requires $B=-\sigma_0a$.
- Finally $\sigma_{xx}=B(2k+k^2z)e^{kz}\cos kx$, which is $-2\sigma_0kh$ at the surface.

The total surface stress is therefore

$$\sigma_{xx}=\sigma_0(1-2kh).$$

Its magnitude falls at crests and rises in troughs for either sign of $\sigma_0$. A crest of a compressed film expands sideways; a crest of a stretched film contracts. Both relax.

For the energy, the strain along the ridges is fixed, so $\delta e_{yy}=0$ and $\delta\sigma_{yy}=\nu\,\delta\sigma_{xx}$. Hence $\delta e_{xx}=(1-\nu^2)\delta\sigma_{xx}/E$, and

$$\delta w=\sigma_0(\delta e_{xx}+\delta e_{yy})=-\frac{2(1-\nu^2)\sigma_0^2}{E}\,kh.$$

Building the ripple from zero amplitude, with $\langle\cos^2kx\rangle=\tfrac12$, changes the elastic energy per area by

$$\Delta U=-\int_0^a\frac{2(1-\nu^2)\sigma_0^2k a'}{E}\,\frac12\,da'=-\frac{(1-\nu^2)\sigma_0^2ka^2}{2E}.$$

**Growth rate**

To first order $\kappa=-h_{xx}=k^2h$, and the diffusion law becomes $\partial_th=M\partial_x^2(\delta w+\gamma\kappa)$. Each $\partial_x^2$ acting on the cosine gives $-k^2$, so $h\propto e^{st}$ with

$$s=M\left[\frac{2(1-\nu^2)\sigma_0^2}{E}k^3-\gamma k^4\right]=M\left[\frac{2E(1+\nu)\varepsilon^2}{1-\nu}k^3-\gamma k^4\right].$$

The last form uses $\sigma_0^2=E^2\varepsilon^2/(1-\nu)^2$ and $1-\nu^2=(1-\nu)(1+\nu)$. Define

$$k_c=\frac{2E(1+\nu)\varepsilon^2}{(1-\nu)\gamma},\qquad s=M\gamma k^3(k_c-k).$$

Ripples with $k>k_c$ decay, because surface energy wins at short wavelengths. For $k\ll k_c$ the rate falls as $k^3$: two powers of $k$ come from diffusion over longer distances, and one from the weaker elastic driving force. Setting $ds/dk=M\gamma k^2(3k_c-4k)=0$ gives

$$k_{\max}=\tfrac34k_c,\qquad s_{\max}=M\gamma\left(\tfrac34k_c\right)^3\tfrac14k_c=\tfrac{27}{256}M\gamma k_c^4.$$

Since $k_c\propto\varepsilon^2$, the fastest wavelength scales as $\varepsilon^{-2}$ and the maximum rate as $\varepsilon^8$. Halving the misfit slows the instability by a factor of 256 at fixed $M$ and $\gamma$. A comparison of the two signs thus means little unless the misfit magnitudes match closely.

**Your film in the ideal model**

Rough typical values are $E=115$ GPa, $\nu=0.27$ and $\gamma=1.2$ J/m². With $|\varepsilon|=0.02$, the flat-film stress is 3.15 GPa and

$$k_c=\frac{2(115\times10^9)(1.27)(0.02)^2}{0.73\times1.2}\ {\rm m^{-1}}=0.133\ {\rm nm^{-1}}.$$

The cutoff wavelength is $2\pi/k_c=47$ nm and the fastest is 63 nm. For the time scale I choose $D=10^{-11}$ cm²/s at 850 K. With $n_s=6.5\times10^{18}$ m⁻² and $\Omega=0.0213$ nm³, this gives $M=2.52\times10^{-34}$ m⁶/(J s), and

$$s_{\max}=\tfrac{27}{256}(2.52\times10^{-34})(1.2)(1.334\times10^8)^4\ {\rm s^{-1}}=0.0101\ {\rm s^{-1}}.$$

The amplitude grows by a factor $e$ in about 99 s. This time is inversely proportional to the chosen $D$, so it is not a prediction for your furnace.

As a test of the expansion, I solved the traction-free wavy surface numerically at $ka=0.001$ and put its energy density into the full diffusion law. At $k/k_c=0.40$, 0.75 and 1.20 the rates were 0.00367, 0.01008 and −0.03304 s⁻¹ for both signs. They agree with the formula to within $10^{-4}$ of $s_{\max}$. At $ka=0.05$ the crest and trough stresses are 2.84 and 3.47 GPa in magnitude, again for both signs.

**Where the drumhead picture belongs**

If a free sheet of thickness $t$ deflects by $\zeta(x)$ with its ends held, its midline lengthens by $\tfrac12\zeta_x^2$ per unit length. The stress then contributes an energy $\tfrac12\sigma_0t\langle\zeta_x^2\rangle$ per area. This is linear in $\sigma_0$ and favours deflection only in compression. That is buckling: the same atoms move together. In your film atoms migrate from troughs to crests, and the driving energy is proportional to $\sigma_0^2$.

The thick substrate also holds the film against buckling. In a nonlinear elastic model of the 2 % compressed flat film, the softest stiffness for deformations in the $xz$ plane stayed positive, so none of the deformations tested is unstable. This test covers the 63 nm period and the harmonics its mesh resolves, not longer periods.

**What can make your two films differ**

*Nonlinear elasticity.* I used the energy density $\tfrac{G}{2}(\mathrm{tr}\,F^TF-3-2\ln J)+\tfrac{\lambda}{2}(\ln J)^2$, with deformation gradient $F$, $J=\det F$, and $G,\lambda$ set by $E,\nu$. It is not fitted to SiGe. The table gives the ripple's elastic energy gain divided by the linear formula. Here $ka=0.05$ refers to the ripple before relaxation, in the state $\mathbf u=0$.

| $\lvert\varepsilon\rvert$ | compression | tension | difference |
|---|---|---|---|
| 0.005 | 1.023 | 0.973 | 0.050 |
| 0.010 | 1.049 | 0.949 | 0.099 |
| 0.020 | 1.104 | 0.905 | 0.199 |

The third decimal depends on the amplitude and the mesh: in the limit $ka\to0$ each ratio is 0.002 to 0.003 higher, while the differences change by at most 0.001. The difference doubles with the strain, so it vanishes in the linear limit, as the symmetry requires. In this model it nearly matches a geometric effect: relaxation also changes the height of the ripple. In the flat film $e_{zz}=-2\nu\varepsilon/(1-\nu)$, so $\partial_zu_z=e_{zz}-\varepsilon=-(1+\nu)\varepsilon/(1-\nu)$, which moves the surface by this factor times $h$. The correction field has $e_{zz}=(1+\nu)[(1-\nu)\sigma_{zz}-\nu\sigma_{xx}]/E$; integrated up from great depth, it adds $-(1+\nu)(1-2\nu)\varepsilon h/(1-\nu)$. The sum is $-2(1+\nu)\varepsilon h$. At 2 % the real amplitude is therefore 1.051 times the unrelaxed one in compression and 0.949 times in tension.

The surface energy, counted per actual area, grows as the square of the real amplitude. In this linear estimate of the amplitude, its term is multiplied by about $S=1.10$ in compression and 0.90 in tension, almost the same factors as the elastic gain $R$ in the table. With $s=M\gamma k^3(Rk_c-Sk)$ the maximum rate scales as $R^4/S^3$, which favours compression by about 1.2 at fixed $M$ and $\gamma$. But heights are measured here in the state $\mathbf u=0$, where an atom occupies $\Omega(1+\varepsilon)^3$, and $M$ contains the square of this volume. For equal $D$ and $n_s$ this adds a factor $(0.98/1.02)^6\approx0.79$, so the two rates differ by only about 5 % in this model. The result depends strongly on the elastic law. The compression-to-tension ratio, about 0.95 here, becomes about 0.7 for a St Venant–Kirchhoff solid with the same small-strain moduli, and roughly 1.5 to 1.9, depending on the ripple direction, for a cubic solid with rough third-order constants between those of Si and Ge. The 5 % is therefore not an estimate for SiGe. The ratio 2.217 printed by the program comes from $R^4$ alone; it leaves out both the change in real surface area and the change in atomic volume.

*Surface properties.* Suppose the diffusion barrier changes by 2 eV per unit strain, a round trial value. The barriers of your two films then differ by 0.08 eV. With $k_BT=0.073$ eV the mobilities differ by $e^{0.08/0.073}\approx3.0$. For the surface energy, take a trial slope $g=1$ J/m² per unit of equal biaxial strain. If $\gamma$ took one uniform value in each film, the maximum rate would change by $(1.22/1.18)^3\approx1.1$, since $s_{\max}\propto\gamma^{-3}$ at fixed $M$; this is the factor the program prints. But if $\gamma$ follows the local strain, relaxation along the ripple matters at the same order. Per unit of projected area, the sum of the two in-plane surface strains is $2\varepsilon-(1+2\nu)\varepsilon\langle h_x^2\rangle$ instead of $2\varepsilon$. The effective surface energy is then $\gamma-(1+2\nu)g\varepsilon$, and the factor becomes $(1.231/1.169)^3\approx1.17$, in favour of the opposite sign of strain. I have not predicted the sign of either slope. With the trial barrier slope, the compressed film could thus be about 3 times faster or 3 times slower than the stretched one, depending on the sign of the slope; the trial surface-energy factor is closer to 1.

*Different substrates.* Si is stiffer than the film and Ge softer, by rough modulus ratios of 1.13 and 0.90. In the small-strain calculation the energy gain is multiplied by $R=0.984$ on Si and 1.015 on Ge, relative to a matched substrate. At $k=\tfrac34k_c$ the elastic term is $\tfrac43$ of the surface term, so the rate is multiplied by $(\tfrac43R-1)/\tfrac13=4R-3$. This gives 0.94 on Si and 1.06 on Ge. These values treat each substrate as the isotropic film material with a scaled modulus; with cubic elastic constants for film, Si and Ge the factors become about 0.92 to 0.93 and 1.09 to 1.10.

**How close is this to a real SiGe anneal?**

The moduli are in the right range, but the two misfits are not quite equal. The lattice parameter of SiGe lies slightly below the average of Si and Ge, near 0.5538 nm at this composition. The misfits are then about −1.93 % on Si and +2.17 % on Ge, and the $\varepsilon^8$ law alone would make the stretched film about 2.5 to 2.6 times faster, depending on the next digit of the lattice parameter. These are room-temperature values; rough thermal expansion to 850 K gives a factor between about 2.5 and 2.8.

The crystal is also not isotropic. Rough cubic constants (147, 56 and 73.5 GPa for $C_{11}$, $C_{12}$, $C_{44}$) move the fastest wavelength from 63 nm to 72 nm along [100] and 80 nm along [110]. As $s_{\max}\propto k_c^4$, the peak rates fall to about 0.6 and 0.4 of the isotropic value. This correction is the same for both signs.

The film may also lose its coherence. A 60° misfit dislocation with Burgers vector $b=0.39$ nm relieves $b/2$ in the plane. Equating the work $\sigma_0(b/2)t$ to the usual line-energy estimate gives

$$t=\frac{b(1-\nu/4)}{4\pi(1+\nu)|\varepsilon|}\left[\ln\frac tb+1\right]\approx3.7\ {\rm nm}.$$

Your 10 nm film is thicker than this, so it is at best metastable, and dislocations would reduce the driving stress. Facets, wetting forces and segregation of Si and Ge along the ripple are also left out. The larger Ge atoms favour stretched sites, so the segregation pattern reverses with the strain. In linear theory this makes the growth rates differ only if Si and Ge also differ in another way, for example in mobility.

The smooth-surface model also leaves out the energy of atomic steps. On a (001) surface this energy can stop small ripples from growing, and it can depend on the sign of the strain. Growth experiments on Si₀.₅Ge₀.₅ have indeed found rough films in strong compression and smooth ones in tension, and step energies were proposed as the cause.

So a stretched film may stay flatter, but not because it is pulled taut like a drumhead. If you see a difference between the two substrates, look for its cause in these corrections and in the actual misfits. The full numerical output follows.

## Values computed for the example and the checks

```
Young modulus, rough: 115 GPa; Poisson ratio: 0.27
surface energy, rough: 1.20 J/m^2
misfit magnitude: 0.020; temperature: 850 K
mass-diffusion coefficient, chosen: 1.0e-11 cm^2/s
film lattice parameter, rough: 0.5545 nm
surface site density: 6.505e+18 1/m^2
atomic volume: 0.02131 nm^3
mobility M: 2.517e-34 m^6/(J s)
film thickness: 10.0 nm
flat-film stress magnitude: 3.151 GPa
cutoff wavenumber: 0.1334 1/nm
cutoff wavelength: 47.11 nm
fastest wavelength: 62.81 nm
maximum growth rate: 0.01008 1/s
amplitude e-folding time: 99.2 s
k/k_cut=0.40: rate compression 0.003671, tension 0.003671 1/s
k/k_cut=0.75: rate compression 0.010083, tension 0.010083 1/s
k/k_cut=1.20: rate compression -0.033042, tension -0.033042 1/s
compression, ka=0.05: crest -2.836, trough -3.465 GPa
tension, ka=0.05: crest 2.836, trough 3.465 GPa
Nonlinear elastic energy gain / linear formula (dimensionless), ka=0.05:
  strain 0.005: compression 1.0226, tension 0.9730, difference 0.0496
  strain 0.010: compression 1.0487, tension 0.9494, difference 0.0993
  strain 0.020: compression 1.1038, tension 0.9045, difference 0.1992
nonlinear model, max-rate ratio compression/tension: 2.217
film thickness / fastest wavelength: 0.1592
energy-gain ratio, matched substrate, example film: 0.9924
energy-gain ratio, matched substrate, thickness/wavelength 0.4: 0.9916
substrate/film modulus, rough: Si 1.130, Ge 0.896
energy gain relative to matched: Si 0.9839, Ge 1.0152
rate at fastest matched wavelength / matched rate: Si 0.936, Ge 1.061
softest stiffness, compressed/unstrained: 1.00035
cubic constants, rough: C11 147.0, C12 56.0, C44 73.5 GPa
anisotropic fastest wavelength: [100] 71.56, [110] 80.18 nm
trial surface-energy slope: 1.0 J/m^2 per unit strain
resulting max-rate factor between signs: 1.105
trial diffusion-barrier slope: 2.0 eV per unit strain
thermal energy: 0.07325 eV
resulting mobility factor between signs: 2.981
Burgers vector length: 0.3921 nm
equilibrium dislocation thickness estimate: 3.72 nm
```
